# Oxygen delivery to a metal surface in vacuum, with first corrections: verification in Python

```python
"""
Result under test: O2 at pressure P and temperature T, sticking with unit
probability and splitting into two atoms, delivers on average one O atom per
surface metal atom after
    t1 = n_s * sqrt(2 pi m k T) / (2 P),
about 200 s at 1e-8 Torr and 300 K.
Symbols: n_s surface metal atoms per area, m molecular mass, k Boltzmann
constant, J molecules arriving per area and time, r atoms offered per site,
theta fraction of sites covered. SI units inside, engineering units printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

k = const.k
torr = const.torr
amu = const.atomic_mass
m_o2 = 2 * 15.999 * amu
m_water = 18.015 * amu
P_torr = 1e-8
P = P_torr * torr
T = 300.0
rng = np.random.default_rng(7)


def arrival_flux(pressure, mass, temperature):
    return pressure / np.sqrt(2 * np.pi * mass * k * temperature)


def delivery_time(site_density, pressure, temperature):
    return site_density / (2 * arrival_flux(pressure, m_o2, temperature))


# --- Flux and pressure from the Maxwell velocity distribution ---
density = P / (k * T)
sigma = np.sqrt(k * T / m_o2)      # spread of one velocity component
# Speeds are measured in units of sigma inside the integrals.
speed_pdf = lambda u: np.sqrt(2 / np.pi) * u**2 * np.exp(-u**2 / 2)
mean_speed = sigma * quad(lambda u: u * speed_pdf(u), 0, 14)[0]
# Average of cos(angle) over all directions, only the wall-bound half counting
angle_part = quad(lambda a: np.cos(a) * np.sin(a) / 2, 0, np.pi / 2)[0]
flux_integrated = density * mean_speed * angle_part
J = arrival_flux(P, m_o2, T)
assert abs(flux_integrated / J - 1) < 1e-7
component_pdf = lambda u: np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)
momentum_rate = 2 * m_o2 * density * sigma**2 * quad(
    lambda u: u**2 * component_pdf(u), 0, 14)[0]
assert abs(momentum_rate / P - 1) < 1e-7

# --- Site densities: geometry against counting atoms in a lattice plane ---
half_width = 60                    # in half lattice constants
axis = np.arange(-half_width, half_width + 1)
x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
in_disc = x**2 + y**2 + z**2 <= half_width**2
disc_area = np.pi * (half_width / 2)**2     # in squared lattice constants
is_bcc = (x % 2 == y % 2) & (y % 2 == z % 2)
count_bcc = np.sum(is_bcc & (x + y == 0) & in_disc) / disc_area
is_fcc = (x + y + z) % 2 == 0
count_fcc = np.sum(is_fcc & (x + y + z == 0) & in_disc) / disc_area
# Tolerance 1 %: atoms at the rim of a finite disc
assert abs(count_bcc / np.sqrt(2) - 1) < 0.01
neighbour = 1 / np.sqrt(2)         # fcc neighbour distance / lattice constant
assert abs(count_fcc / (2 / (np.sqrt(3) * neighbour**2)) - 1) < 0.01

a_ta = 0.33e-9                     # rough lattice constant of Ta
n_ta = np.sqrt(2) / a_ta**2
t1 = delivery_time(n_ta, P, T)
t1_from_definitions = (count_bcc / a_ta**2) / (2 * flux_integrated)
assert abs(t1_from_definitions / t1 - 1) < 0.01
spacings = {"Ru(0001)": 0.27e-9, "Co(0001)": 0.25e-9, "Cu(111)": 0.26e-9}
layers = {name: 2 / (np.sqrt(3) * d**2) for name, d in spacings.items()}
times = {name: delivery_time(n, P, T) for name, n in layers.items()}
assert all(150 < t < 300 for t in [t1, *times.values()])

# --- Delivered against covered: random arrival on a surface ---
n_sites = 40000
pairs = rng.integers(0, n_sites, size=(9 * n_sites // 2, 2))
first_dose = pairs[:n_sites // 2].ravel()   # one atom offered per site
bare_simulated = np.mean(np.bincount(first_dose, minlength=n_sites) == 0)
bare = np.exp(-1)
assert abs(bare_simulated - bare) < 0.015   # sampling noise
occupied = [False] * n_sites
covered = 0
theta_simulated = {}
for number, (i, j) in enumerate(pairs.tolist(), start=1):
    if i != j and not occupied[i] and not occupied[j]:
        occupied[i] = occupied[j] = True
        covered += 2
    if number in (n_sites // 2, 9 * n_sites // 2):
        theta_simulated[2 * number // n_sites] = covered / n_sites
theta = {r: r / (1 + r) for r in (1, 9)}
for r in theta:
    assert abs(theta_simulated[r] - theta[r]) < 0.015   # sampling noise

# --- The reactive wafer as a pump, fixed O2 leak, well-mixed chamber ---
pump_speed = 1.0                   # m3/s, rough
chamber_volume = 0.05              # m3, rough
speed_per_area = J / density       # volume of gas swept per area and time
wafer_speed = speed_per_area * np.pi * 0.15**2
coupon_speed = speed_per_area * 1e-4
pressure_ratio = pump_speed / (pump_speed + wafer_speed)
t1_wafer = t1 / pressure_ratio
t1_coupon = t1 * (1 + coupon_speed / pump_speed)


def gas_balance(time, state):
    relative_pressure = state[0]
    leak = pump_speed              # held the empty chamber at ratio one
    loss = (pump_speed + wafer_speed) * relative_pressure
    return [(leak - loss) / chamber_volume, relative_pressure]


run = solve_ivp(gas_balance, (0, t1_wafer), [1.0, 0.0], method="Radau",
                rtol=1e-8, atol=1e-10)
assert run.success
# The exposure must equal that of t1 at full pressure; 0.1 % allows for
# the short pressure transient after the wafer enters.
assert abs(run.y[1, -1] / t1 - 1) < 1e-3

# --- Other neglected effects ---
v1, v2 = rng.normal(size=(2, 200000, 3))
relative_factor = (np.linalg.norm(v1 - v2, axis=1).mean()
                   / np.linalg.norm(v1, axis=1).mean())
assert abs(relative_factor / np.sqrt(2) - 1) < 0.01     # sampling noise
diameter = 0.36e-9                 # rough collision diameter of O2
free_path = 1 / (np.sqrt(2) * np.pi * diameter**2 * density)
t1_hot = delivery_time(n_ta, P, 400.0)
water_atoms = arrival_flux(P, m_water, T) * t1 / n_ta
barrier_ev = 2.0
attempt_rate = 1e13
desorbed = t1 * attempt_rate * np.exp(-barrier_ev * const.e / (k * T))
assert free_path > 100 and desorbed < 1e-6

# --- Numbers for the text ---
print(f"O2 pressure: {P_torr:.1e} Torr = {P:.3e} Pa")
print(f"Gas temperature: {T:.0f} K")
print(f"O2 molecular mass: {m_o2:.3e} kg")
print(f"Thermal energy kT: {k * T:.3e} J")
print(f"Gas density: {density * 1e-6:.3e} molecules/cm3")
print(f"Mean speed: {mean_speed:.1f} m/s")
print(f"O2 arrival flux: {J * 1e-4:.3e} molecules/(cm2 s)")
print(f"O atom delivery: {2 * J * 1e-4:.3e} atoms/(cm2 s)")
print(f"Ta lattice constant (rough): {a_ta * 1e9:.2f} nm")
print(f"Ta(110) site density: {n_ta * 1e-4:.3e} sites/cm2")
print(f"Ta(110) delivery rate: {1 / t1:.3e} atoms/(site s)")
print(f"Ta(110) time t1: {t1:.1f} s = {t1 / 60:.2f} min")
print(f"Ta(110) exposure P*t1: {P_torr * t1 / 1e-6:.2f} L")
print(f"Delivered in a 30 s transfer: {30 / t1:.3f} atoms/site")
for name in layers:
    print(f"{name}: spacing {spacings[name] * 1e9:.2f} nm (rough), "
          f"{layers[name] * 1e-4:.3e} sites/cm2, t1 = {times[name]:.0f} s")
print(f"Bare sites at t1, random landing: {bare:.3f} "
      f"(simulated {bare_simulated:.3f})")
for r in theta:
    print(f"Two empty sites needed, time {r} t1 = {r * t1:.0f} s: "
          f"coverage {theta[r]:.3f} (simulated {theta_simulated[r]:.3f})")
print(f"Pump speed (rough): {pump_speed * 1e3:.0f} L/s")
print(f"Chamber volume (rough): {chamber_volume * 1e3:.0f} L")
print(f"Surface pumping: {speed_per_area * 0.1:.2f} L/(s cm2)")
print(f"300 mm wafer pumping: {wafer_speed * 1e3:.0f} L/s")
print(f"Pressure ratio with wafer: {pressure_ratio:.3f}")
print(f"t1 with wafer gettering: {t1_wafer:.0f} s")
print(f"t1 with 1 cm2 coupon gettering: {t1_coupon:.1f} s")
print(f"t1 if true pressure is 20 % higher: {t1 / 1.2:.0f} s")
print(f"t1 if true pressure is 20 % lower: {t1 / 0.8:.0f} s")
print(f"t1 with gas at 400 K, same pressure: {t1_hot:.0f} s")
print(f"Extra O from water at equal pressure: {water_atoms:.3f} atoms/site")
print(f"O2 collision diameter (rough): {diameter * 1e9:.2f} nm")
print(f"Mean free path: {free_path / 1e3:.1f} km")
print(f"Desorption barrier (low on purpose): {barrier_ev:.1f} eV")
print(f"Desorption attempt rate (rough): {attempt_rate:.0e} 1/s")
print(f"Fraction desorbed within t1: {desorbed:.1e}")
print("all good")
```

Running it gives:

```
O2 pressure: 1.0e-08 Torr = 1.333e-06 Pa
Gas temperature: 300 K
O2 molecular mass: 5.313e-26 kg
Thermal energy kT: 4.142e-21 J
Gas density: 3.219e+08 molecules/cm3
Mean speed: 445.5 m/s
O2 arrival flux: 3.585e+12 molecules/(cm2 s)
O atom delivery: 7.171e+12 atoms/(cm2 s)
Ta lattice constant (rough): 0.33 nm
Ta(110) site density: 1.299e+15 sites/cm2
Ta(110) delivery rate: 5.522e-03 atoms/(site s)
Ta(110) time t1: 181.1 s = 3.02 min
Ta(110) exposure P*t1: 1.81 L
Delivered in a 30 s transfer: 0.166 atoms/site
Ru(0001): spacing 0.27 nm (rough), 1.584e+15 sites/cm2, t1 = 221 s
Co(0001): spacing 0.25 nm (rough), 1.848e+15 sites/cm2, t1 = 258 s
Cu(111): spacing 0.26 nm (rough), 1.708e+15 sites/cm2, t1 = 238 s
Bare sites at t1, random landing: 0.368 (simulated 0.365)
Two empty sites needed, time 1 t1 = 181 s: coverage 0.500 (simulated 0.503)
Two empty sites needed, time 9 t1 = 1630 s: coverage 0.900 (simulated 0.900)
Pump speed (rough): 1000 L/s
Chamber volume (rough): 50 L
Surface pumping: 11.14 L/(s cm2)
300 mm wafer pumping: 7873 L/s
Pressure ratio with wafer: 0.113
t1 with wafer gettering: 1607 s
t1 with 1 cm2 coupon gettering: 183.1 s
t1 if true pressure is 20 % higher: 151 s
t1 if true pressure is 20 % lower: 226 s
t1 with gas at 400 K, same pressure: 209 s
Extra O from water at equal pressure: 0.666 atoms/site
O2 collision diameter (rough): 0.36 nm
Mean free path: 5.4 km
Desorption barrier (low on purpose): 2.0 eV
Desorption attempt rate (rough): 1e+13 1/s
Fraction desorbed within t1: 4.6e-19
all good
```
